# Oxygen Overbinding and the Vacancy Formation Energy in Silica

In a small-cluster model of silica held in dry oxygen at 1000 °C and 760 Torr, the equilibrium fraction of vacant oxygen sites comes out as $3.6\times10^{-12}$. If the energy of the O$_2$ molecule is lowered by 1 eV and nothing else is touched, the fraction becomes $3.4\times10^{-10}$, about 95 times larger. No energy of the solid has changed. What has changed is the price at which the gas takes back an oxygen atom.

## Back of the envelope

Making a vacancy removes one oxygen atom from the network and hands it to the gas. There it becomes half of an O$_2$ molecule. A functional that overbinds the molecule by 1 eV makes the molecule's energy 1 eV too low, so each delivered atom is credited with 0.5 eV too much. The vacancy looks 0.5 eV too cheap.

At 1000 °C, $kT=0.1097$ eV, and a dilute vacancy population is proportional to $e^{-E_f/kT}$. The population is therefore too large by $e^{0.5/0.1097}\approx95$.

The argument assumes that the energies of the solid are unaffected, that O$_2$ gas sets the oxygen chemical potential, and that vacancies are dilute. The derivation below shows where each assumption enters.

## Controlled derivation

**Formation energy.** Consider a neutral vacancy in a large piece of silica. Let $E_{\rm perf}$ and $E_{\rm vac}$ be the energies without and with the vacancy, and $\mu_{\rm O}$ the energy per oxygen atom in the reservoir. The energy after the process minus the energy before it is

$$E_f=E_{\rm vac}+\mu_{\rm O}-E_{\rm perf}.$$

The sign of $\mu_{\rm O}$ is positive because the atom is added to the reservoir.

The well depth $D>0$ of O$_2$ is the energy needed to separate the molecule, at its equilibrium bond length and without zero-point motion, into two free atoms:

$$E({\rm O_2})=2E({\rm O})-D .$$

Overbinding means that $D$ is too large. In the oxygen-rich limit at zero temperature the reservoir is O$_2$, so

$$\mu_{\rm O}=\tfrac12E({\rm O_2})=E({\rm O})-\tfrac12D .$$

Inserting this and collecting the terms that do not involve the molecule gives

$$E_f=R-\tfrac12D,\qquad R=E_{\rm vac}+E({\rm O})-E_{\rm perf}.$$

Here $R$ is the energy needed to take an oxygen atom out of the network and leave it free.

**Errors.** Let $\Delta$ denote the calculated value minus the true value. The last equation is linear, so

$$\Delta E_f=\Delta R-\tfrac12\Delta D .$$

If the molecule is overbound by $\Delta D=\delta$ and $R$ is held fixed, the formation energy shifts by

$$\Delta E_f=-\tfrac12\delta .$$

For $\delta=1$ eV this is $-0.50$ eV, or $-8.0\times10^{-20}$ J. It is the contribution of the reservoir alone. The total error of the functional also contains $\Delta R$.

**Charge states.** For a vacancy of charge $q$, the formation energy contains a further term for the electrons exchanged with their own reservoir, but the same $\mu_{\rm O}$. At a given Fermi level, the shift $-\delta/2$ is thus common to all charge states. If charged vacancies themselves help to set the Fermi level, that level moves as well, and their population changes by a different factor. The Fermi level at which two charge states have equal formation energy follows from a difference in which $\mu_{\rm O}$ cancels. The O$_2$ error therefore changes how many vacancies are predicted, but not the position of their charge-transition levels.

## The oxygen-poor limit

Where silica is in equilibrium with its surroundings,

$$\mu_{\rm Si}+2\mu_{\rm O}=E({\rm SiO_2}),$$

with the energy taken per formula unit. Silicon must not precipitate, so $\mu_{\rm Si}\le E({\rm Si})$. Solving the equality for $\mu_{\rm O}$ and inserting the largest allowed $\mu_{\rm Si}$ gives the lowest allowed value,

$$\mu_{\rm O}^{\rm poor}=\tfrac12\left[E({\rm SiO_2})-E({\rm Si})\right].$$

The molecule does not appear. With the energies of the solids fixed, overbinding of O$_2$ shifts the oxygen-poor formation energy by zero.

The result depends on what is held fixed. Let $H>0$ be the energy released per formula unit when silica forms from silicon and O$_2$:

$$H=E({\rm Si})+E({\rm O_2})-E({\rm SiO_2}).$$

Solving for $E({\rm SiO_2})-E({\rm Si})=E({\rm O_2})-H$ turns the oxygen-poor limit into

$$\mu_{\rm O}^{\rm poor}=\tfrac12E({\rm O_2})-\tfrac12H .$$

If all energies come from the same calculation, lowering $E({\rm O_2})$ by $\delta$ also lowers $H$ by $\delta$, and the two changes cancel. If a measured $H$ is inserted next to an uncorrected $E({\rm O_2})$, they do not cancel, and the shift $-\delta/2$ reappears in the oxygen-poor limit.

## Oxygen gas at furnace temperature

At temperature $T$ and pressure $p$, the chemical potential of the molecule is

$$\mu_{\rm O_2}=2E({\rm O})-D+g(T,p),\qquad \mu_{\rm O}=\tfrac12\mu_{\rm O_2}.$$

For an ideal gas of $M$ molecules with one-molecule partition function $q$, measured from the bottom of the well, the partition function is $q^M/M!$. Adding one molecule multiplies it by $q/(M+1)\approx q/M$, hence $g=-kT\ln(q/M)$.

The factors of $q$ are as follows.

- Translation gives $V/\Lambda^3$, with $\Lambda=h/\sqrt{2\pi mkT}$ and $m$ the molecular mass. The ideal-gas law $V/M=kT/p$ turns $V/(M\Lambda^3)$ into $kT/(p\Lambda^3)$.
- Rotation has levels $BJ(J+1)$ with degeneracy $2J+1$, where $B=\hbar^2/2I$ and $I$ is the moment of inertia. For $kT\gg B$ the sum over all $J$ becomes $\int_0^\infty(2J+1)e^{-BJ(J+1)/kT}\,dJ=kT/B$. In $^{16}$O$_2$ only odd $J$ occur, which halves this to $q_{\rm rot}=kT/2B$.
- The electronic ground state is a spin triplet and contributes a factor 3.
- Vibration of quantum $\hbar\omega$ contributes the free energy $\tfrac12\hbar\omega+kT\ln(1-e^{-\hbar\omega/kT})$.

Together,

$$g=\tfrac12\hbar\omega+kT\ln\!\left(1-e^{-\hbar\omega/kT}\right)-kT\ln\!\left(\frac{3\,q_{\rm rot}\,kT}{p\Lambda^3}\right).$$

At 1000 °C and 760 Torr, $\Lambda=8.65$ pm and $q_{\rm rot}=313$. The last logarithm is then about 26.25 and contributes $-2.88$ eV. The vibrational part is about $+0.08$ eV. Thus $g\approx-2.80$ eV, and each oxygen atom receives $g/2=-1.40$ eV.

This is nearly three times the overbinding shift, so a zero-temperature reservoir is a poor description of a furnace. But $g$ is the same for both values of $D$ as long as the bond length and vibration are kept, and it drops out of their difference.

**Vacancy population.** Let $F=E_f+g/2$ be the formation energy in the furnace. Vibrations of the solid are left out here. For $n$ non-interacting vacancies on $N$ sites, the free energy is

$$G(n)=nF-kT\ln\frac{N!}{n!\,(N-n)!}.$$

For large numbers, the derivative of the logarithm with respect to $n$ is $\ln[(N-n)/n]$. Setting $dG/dn=0$ gives

$$\frac{n}{N-n}=e^{-F/kT}.$$

With $x=n/N\ll1$ this is $x\approx e^{-F/kT}$, and lowering $F$ by $\delta/2$ multiplies $x$ by $e^{\delta/2kT}$.

The error can also be read as a wrong pressure. The pressure enters $\mu_{\rm O_2}$ as $kT\ln p$, and

$$-\delta+kT\ln p=kT\ln\!\left(p\,e^{-\delta/kT}\right).$$

An overbound molecule at pressure $p$ therefore acts like a correct one at $p\,e^{-\delta/kT}$. For 1 eV at 1000 °C the factor is about 9100, and 760 Torr acts like 0.084 Torr.

**A count without a chemical potential.** The factor one half can be tested in a closed box that holds $N=10^7$ lattice sites and initially $M=10^{11}$ molecules. When $j$ further molecules have been released, $2j$ sites are empty, and the statistical weight is

$$W_j=\frac{N!}{(2j)!\,(N-2j)!}\,e^{-2jR/kT}\,\frac{q^{M+j}e^{(M+j)D/kT}}{(M+j)!}.$$

To obtain a countable number of vacancies, $R$ is set artificially low in this box. Summing over $j$ gives a mean vacancy fraction of $1.000\times10^{-5}$ with the correct $D$ and $9.524\times10^{-4}$ with $D$ larger by 1 eV. Their ratio is 95.2, against 95.3 from $e^{\delta/2kT}$. The small difference is the site filling: the exponential law holds for $n/(N-n)$, and $N-n$ has fallen by 0.1 %. Keeping the correct $D$ but thinning the initial gas by the factor 9100 gives $9.522\times10^{-4}$, which confirms the equivalent pressure.

## The numbers for a model vacancy

The neutral vacancy in silica replaces a Si–O–Si bridge by a Si–Si bond. The smallest reaction that does the same is

$${\rm H_3Si{-}O{-}SiH_3}\rightarrow{\rm H_3Si{-}SiH_3}+{\rm O}.$$

Its energy, calculated with the semilocal functional PBE, serves as $R$. The geometries are fixed: Si–O bonds of 1.64 Å, a bridge angle of 144° and a Si–Si bond of 2.35 Å.

PBE gives $D=6.25$ eV for O$_2$. The measured well depth is roughly 5.2 eV, so an overbinding of 1 eV is realistic for this functional. The example takes $\delta=1.00$ eV and hence a corrected depth of 5.25 eV. With $R=6.92$ eV,

$$E_f^{\rm uncorr}=6.92-\tfrac12(6.25)=3.79\ {\rm eV},$$

$$E_f^{\rm corr}=6.92-\tfrac12(5.25)=4.29\ {\rm eV},$$

where the last digit follows from the unrounded energies. Adding $g/2=-1.40$ eV gives 2.39 and 2.89 eV in the furnace. Division by $kT$ and exponentiation give the two vacancy fractions of the opening paragraph.

These fractions are sensitive to small errors: a change of 0.1 eV in $E_f$ alters them by a factor of 2.5. With the larger def2-QZVP basis and a finer integration grid, the PBE value of $D$ falls by 0.03 eV, which, with $R$ and $\delta$ held fixed, raises $E_f$ by about 0.015 eV and lowers both furnace fractions by about 13 %. $R$ moves as well: with def2-QZVP on oxygen, def2-TZVP on hydrogen and the finer grid it falls to 6.89 eV, the uncorrected $E_f$ becomes 3.78 eV, and the net effect is to raise both fractions by about 10 %. Full convergence of $R$ has not been established, so the digits of the two fractions identify the result of this model and are not a prediction for silica.

For the oxygen-poor limit, a rough formation energy $H=9.4$ eV is combined with the corrected depth. Counted from free oxygen atoms, $\mu_{\rm O}^{\rm poor}=-\tfrac12(9.4+5.25)=-7.32$ eV. This fixes the energy of silica, and the value stays the same when the overbound molecule is used. The formation energy is then $6.92-7.32=-0.41$ eV from unrounded values, again for both reservoirs.

A negative value cannot be right for stable silica: the material would gain energy by losing oxygen at the very boundary where it should coexist with silicon. The cluster value of $R$ and the formation energy of the bulk solid do not fit together. The hydrogen termination, the fixed geometries, the basis set and the functional may all contribute, and the calculation does not separate them. With the same $H$ and corrected $D$, stability requires $R\ge7.32$ eV, and thus an oxygen-rich formation energy of at least $H/2=4.7$ eV. The cluster value of 4.29 eV lies about 0.4 eV below this bound. Raising $R$ just enough to meet the bound, with everything else unchanged, would lower both furnace fractions by a factor of about 40. Their ratio is unaffected, because $R$ cancels in it.

## Comparison: does the solid share the error?

The condition $\Delta R=0$ is the weak point of the estimate. Its importance can be gauged by comparing PBE with the hybrid functional PBE0, evaluated on the PBE densities at the same geometries. PBE0 is another approximation, not the truth, but it gives $D=5.35$ eV, much nearer to the rough measured depth. The differences, PBE minus PBE0, are

$$\Delta R=+0.22\ {\rm eV},\qquad-\tfrac12\Delta D=-0.45\ {\rm eV},\qquad\Delta E_f=-0.23\ {\rm eV}.$$

PBE binds oxygen more strongly than PBE0 in the molecule and also in the Si–O–Si bridge. Measured against PBE0, about half of the reservoir term is cancelled. With the basis set used here, correcting the molecule alone would move the deviation from PBE0 from $-0.23$ to $+0.22$ eV, which changes its sign and hardly reduces its size. In this cluster, then, a correction of O$_2$ by itself does not bring the two functionals into agreement. This outcome depends on the hybrid chosen as reference. In the larger basis, again on the PBE densities, B3LYP gives nearly the same well depth as PBE0 (5.33 against 5.34 eV) but $\Delta R=+0.03$ eV where PBE0 gives $+0.21$ eV, and B97-1 gives $\Delta R=+0.05$ eV with $-\tfrac12\Delta D=-0.36$ eV. Against these two, correcting the molecule alone removes most of the deviation. The true $\Delta R$ is therefore not fixed by such a comparison, neither for the cluster nor for bulk silica. Full cancellation would require $\Delta R=\tfrac12\Delta D$.

## The real oxide

Dry oxidation near 1000 °C and atmospheric pressure grows an oxide film on silicon. Such a film does not meet a single oxygen reservoir. Its outer surface faces the gas, while its inner surface touches silicon. If local equilibrium holds at the inner interface, the oxygen-poor limit applies there, and the shift caused by O$_2$ falls from $-0.5$ eV to zero. A film that is not in equilibrium has a vacancy population set by its history, and the factor 95 need not apply to it.

Other omissions alter the formation energy but not the reservoir shift, provided they are the same for both reservoirs:

- A network that holds the Si–Si bond at 2.50 Å instead of 2.35 Å raises $R$ by about 0.09 eV in the cluster.
- The missing network atom takes three vibrational modes with it. For rough wavenumbers of 1100, 800 and 450 cm$^{-1}$, their free energy at 1000 °C is $-0.05$ eV. If all other modes stayed the same, losing these three would raise $F$ by 0.05 eV. The silicon modes next to the vacancy also change, and their contribution, not included here, can be of similar size.
- In an amorphous network the site energies vary. For a Gaussian spread of width $\sigma$ and dilute vacancies, averaging $e^{-F/kT}$ multiplies it by $e^{\sigma^2/2(kT)^2}$, which lowers the effective formation energy by $\sigma^2/2kT$. A chosen width of 0.30 eV gives 0.41 eV. The ratio of the two populations remains 95.

One convention does affect the shift. The measured dissociation energy starts from the zero-point level and is smaller than the well depth by 0.10 eV. Comparing a calculated well depth with it would overstate $\delta$ by 0.10 eV and the shift by 0.05 eV. The numerical output lists the values used here.

## Numbers as computed

```
Si-O bond, Si-O-Si angle: 1.64 angstrom, 144 degrees
Si-Si bond, stretched Si-Si bond: 2.35, 2.50 angstrom
O2 bond length, PBE: 1.222 angstrom
O2 vibration, PBE: 1557 1/cm
O2 well depth, PBE: 6.25 eV
O2 well depth, PBE0 on PBE density: 5.35 eV
O2 well depth, rough measured: 5.2 eV
PBE overbinding against rough value: 1.0 eV
Overbinding delta used: 1.00 eV
Corrected O2 well depth used: 5.25 eV
Atom-removal energy R, PBE cluster: 6.92 eV
Rough formation heat of SiO2 used: 9.4 eV
mu_O rich, uncorrected: -3.12 eV
mu_O rich, corrected: -2.62 eV
mu_O poor, uncorrected: -7.32 eV
mu_O poor, corrected: -7.32 eV
E_f oxygen-rich, uncorrected: 3.79 eV
E_f oxygen-rich, corrected: 4.29 eV
Shift of oxygen-rich E_f: -0.50 eV
Shift of oxygen-rich E_f: -8.01e-20 J
E_f oxygen-poor, both reservoirs: -0.41 eV
Temperature: 1273.15 K; kT: 0.1097 eV
Oxygen pressure: 760 Torr
Thermal wavelength of O2: 8.65 pm
Rotational partition function, formula: 313.4
Rotational partition function, level sum: 313.5
Thermal part of mu_O, g/2: -1.40 eV
Furnace E_f, uncorrected: 2.39 eV
Furnace E_f, corrected: 2.89 eV
Vacancy fraction, uncorrected: 3.4e-10
Vacancy fraction, corrected: 3.6e-12
Ratio of fractions, formula: 95.3
Ratio of fractions, counted box: 95.2
Counted box fraction, corrected: 1.000e-05
Counted box fraction, uncorrected: 9.524e-04
Counted box fraction, corrected, thinned gas: 9.522e-04
Equivalent pressure factor: 9089
Equivalent pressure: 0.084 Torr
R, PBE0 on PBE density: 6.70 eV
R, PBE minus PBE0: 0.22 eV
-D/2, PBE minus PBE0: -0.45 eV
Oxygen-rich E_f, PBE minus PBE0: -0.23 eV
Cost of stretched Si-Si bond, PBE: 0.088 eV
Zero-point energy of O2: 0.097 eV
Rough network O modes: 1100, 800, 450 1/cm
Free energy of these modes: -0.05 eV
Site-energy spread used: 0.30 eV
Lowering of effective E_f by spread: 0.41 eV
Ratio of fractions with spread: 95.3
```
